# Net Displacement Counts in SiC from Coupled Parkin–Coulter Equations

Before silicon carbide is implanted, someone must choose the fluence, and whether to heat the wafer so that damage anneals while it forms. An estimate of how many atoms each ion leaves out of place, and on which sublattice the empty sites lie, helps with both. Take a 10 keV Si implant at $10^{14}\ \mathrm{cm^{-2}}$. The quick estimate divides the energy by twice an average displacement threshold. It ignores the energy given to electrons and cannot separate silicon from carbon. The scheme below is built by finding where such shortcuts fail.

## What "net" has to mean

A moving atom can knock a site atom out and then, having little energy left, fall into the vacated site. One displacement has occurred, but no site is empty. Counting knocked-out atoms therefore overstates the damage. In a compound there is a further complication: a Si atom that falls into a carbon site fills it, but leaves an antisite defect. Two net counts are needed.

For a primary of species $i$ and energy $E$, let

- $I_{ij}$ be the mean number of atoms of species $j$ finally off lattice sites, the primary included;
- $V_{ij}$ be the mean number of empty sites on sublattice $j$, excluding the site the primary itself may have come from;
- $D_{ij}$ be the number of displacements from sublattice $j$;
- $R_{i,sk}$ be the number of atoms of species $s$ captured on sublattice $k$.

An implanted ion has no original site, so $V_{ij}$ applies directly. A lattice atom struck by something else adds its own site, giving $V_{ij}+\delta_{ij}$.

## The balance for one short step

The target is taken as random, stoichiometric and undamaged, with atoms at rest and number density $N$. A fraction $f_k=1/2$ are of species $k$. Collisions are binary. A site atom receiving energy $T$ leaves with probability $p_k(T)$ and loses $E_k^b$ in leaving. If it leaves, the projectile is captured when its remaining energy is below $E_{ik}^{\rm cap}$. Write $\lambda_{ik}(E-T)=1$ in that case and 0 otherwise.

Let $Q_i(E)$ be the mean of any additive count. Suppose a collision transfers $T$ to an atom $k$.

- With probability $1-p_k$ nothing is displaced, and $Q_i(E-T)$ is still to come.
- With probability $p_k$ the new recoil contributes $Q_k(T-E_k^b)$, the event may itself be counted, and the projectile contributes $(1-\lambda_{ik})Q_i(E-T)$.

The projectile terms add to

$$(1-p_k)Q_i+p_k(1-\lambda_{ik})Q_i=(1-p_k\lambda_{ik})Q_i(E-T).$$

Now let the atom travel $dx$. Electronic stopping removes $NS_i\,dx$, where $S_i$ is the stopping cross section per target atom. To keep the total collision cross section finite, exclude for the moment transfers below some small $T_c$. With $s_i$ the counted events per unit $N\,dx$,

$$\begin{aligned}Q_i(E)={}&N\,dx\Big[s_i+\sum_k f_k\!\int\! d\sigma_{ik}\{p_kQ_k(T-E_k^b)+(1-p_k\lambda_{ik})Q_i(E-T)\}\Big]\\&+\Big[1-N\,dx\sum_k f_k\!\int\! d\sigma_{ik}\Big]Q_i(E-NS_i\,dx).\end{aligned}$$

To first order, $Q_i(E-NS_i\,dx)=Q_i-NS_i\,dx\,Q_i'$. Cancel $Q_i(E)$, divide by $N\,dx$, and put the loss term under the same integral:

$$S_i\frac{dQ_i}{dE}=s_i+\sum_k f_k\int_0^{\Lambda_{ik}E}\!d\sigma_{ik}\{p_kQ_k(T-E_k^b)+(1-p_k\lambda_{ik})Q_i(E-T)-Q_i(E)\}.\tag{1}$$

Here $\Lambda_{ik}=4M_iM_k/(M_i+M_k)^2$ is the largest fractional transfer. The combined bracket vanishes as $T\to0$, which is why the lower limit can return to zero, as shown below.

The sources are

$$s^D_{ij}=f_j\!\int\!d\sigma_{ij}\,p_j,\qquad s^V_{ij}=f_j\!\int\!d\sigma_{ij}\,p_j(1-\lambda_{ij}),\qquad s^R_{i,sk}=\delta_{is}f_k\!\int\!d\sigma_{ik}\,p_k\lambda_{ik}.$$

These counts are zero below the lowest threshold $E_0$, where nothing can be displaced. The off-lattice count has no source. Instead $I_{ij}=\delta_{ij}$ below $E_0$, because an atom that slows that far without capture stays off a site. Choosing $s_i=S_i$ with zero boundary value gives the electronic loss of displaced atoms and the primary while above $E_0$; loss by slower atoms is not included.

## Conservation as a guard on the bookkeeping

Insert the constant $Q_i=\delta_{ij}$ into the integral of (1). The result is

$$\sum_k f_k\int d\sigma_{ik}\,p_k(\delta_{kj}-\lambda_{ik}\delta_{ij})=s^D_{ij}-\sum_k s^R_{i,jk}.$$

Call the integral operator $B$, and set $J_{ij}=\delta_{ij}+D_{ij}-\sum_kR_{i,jk}$. The derivative of $\delta_{ij}$ is zero, so

$$S_iJ'_{ij}=s^D_{ij}-\sum_k s^R_{i,jk}+B[D-R]=B[\delta]+B[D-R]=B[J].$$

Thus $J$ obeys the equation and boundary condition of $I$, and

$$I_{ij}=\delta_{ij}+D_{ij}-\sum_k R_{i,jk}.\tag{2}$$

The sources also give $V_{ij}=D_{ij}-\sum_sR_{i,sj}$. Eliminating $D_{ij}$ cancels the like capture $R_{i,jj}$. With $j'$ the other species,

$$V_{ij}+\delta_{ij}+R_{i,j'j}=I_{ij}+R_{i,jj'}.\tag{3}$$

The left side counts sites that have lost their $j$ atom; the right side counts $j$ atoms away from their own sublattice. Relations (2) and (3) were tested at every grid energy for both primaries, with $I$ and $V$ solved separately, and hold within $10^{-6}$ atoms plus a relative $10^{-5}$.

## Why soft collisions defeat a simple quadrature

For screened collisions, use

$$d\sigma=\frac{\pi a^2}{2}\frac{f(\sqrt t)}{t^{3/2}}dt,\quad t=\frac{\epsilon^2T}{\Lambda E},\quad \epsilon=\frac{aM_kE}{Z_iZ_ke^2(M_i+M_k)},$$

where $e^2$ denotes the squared charge divided by $4\pi\varepsilon_0$, $a=0.8853a_0/(Z_i^{2/3}+Z_k^{2/3})^{1/2}$, and $a_0$ is the Bohr radius. The Thomas–Fermi fit is

$$f(\sqrt t)=c\,t^{1/6}[1+(2c\,t^{2/3})^{2/3}]^{-3/2},\qquad c=1.309.$$

At fixed $E$, $dt/dT=t/T$, so $d\sigma/dT=\pi a^2f/(2\sqrt t\,T)$. At small $t$, $f\simeq ct^{1/6}$ and

$$\frac{d\sigma}{dT}\simeq\frac{\pi a^2c}{2}\frac{t^{-1/3}}{T}\propto E^{-1/3}T^{-4/3}.$$

At large $t$, the bracket raised to the power $-3/2$ tends to $(2ct^{2/3})^{-1}$, so $f\to1/(2\sqrt t)$. Substituting $t$ and $\epsilon$ then gives

$$\frac{d\sigma}{dT}\to\frac{\pi a^2\Lambda E}{4\epsilon^2T^2}=\frac{\pi(Z_iZ_ke^2)^2M_i}{M_kET^2},$$

the Rutherford law.

A simple code evaluates gain and loss separately above a cutoff $T_c$. Each then contains $\int_{T_c}T^{-4/3}dT\simeq3T_c^{-1/3}$, and the answer is a small difference of growing numbers. Raising the cutoff to the displacement threshold avoids that, but discards energy loss. In the small-$t$ regime the discarded fraction of nuclear stopping is

$$\frac{\int_0^{T_c}T^{-1/3}dT}{\int_0^{\Lambda E}T^{-1/3}dT}=\left(\frac{T_c}{\Lambda E}\right)^{2/3}.$$

For 100 eV carbon on carbon and $T_c=20$ eV, this is $(0.2)^{2/3}=0.34$. A third of the nuclear slowing in such collisions would disappear.

The cure is to keep the bracket together. For soft transfers $p_k=0$, and the bracket is $Q_i(E-T)-Q_i(E)\simeq-TQ_i'$. The integrand behaves as $T^{-1/3}$, which is integrable but singular. With $u=T^{1/3}$ and $dT=3u^2du$,

$$T^{-1/3}dT=3u\,du.$$

The singularity is gone, and no cutoff is needed.

Electronic stopping is taken from the Lindhard–Scharff formula,

$$S_i=\sum_kf_k\,8\pi e^2a_0\frac{Z_i^{7/6}Z_k}{(Z_i^{2/3}+Z_k^{2/3})^{3/2}}\frac{v}{v_0},\qquad \frac{v}{v_0}=\sqrt{\frac{m_eE}{M_i\,\mathrm{Ry}}}.$$

Here $v_0$ is the Bohr velocity and Ry the Rydberg energy; the last expression is the ratio of $E=M_iv^2/2$ to $\mathrm{Ry}=m_ev_0^2/2$, rearranged. The formula applies well below the velocity $Z_i^{2/3}v_0$.

## Why grid points alone miss captures

Energies from 20 eV to 10 keV call for a logarithmic grid. With 48 nodes per doubling, neighbouring energies differ by $2^{1/48}-1=1.45\%$, or about 145 eV near 10 keV. Yet a carbon projectile displacing carbon is captured when $E-20\ \mathrm{eV}<T\le E$, a window 20 eV wide. A rule that samples $T$ at the nodes can miss it or give it the weight of a whole cell.

The integration is therefore separated from the storage grid. $Q$ is linear between nodes, and the $T$ interval is broken wherever an ingredient changes form:

- $E-T=E_m$ and $T-E_k^b=E_m$ for each node $E_m$;
- $T$ at a threshold, or at either end of a spread threshold;
- $E-T=E_{ik}^{\rm cap}$.

Four-point Gauss quadrature in $u$ is applied to every piece. An integration point with weight $w$ at an energy a fraction $\theta$ of the way from $E_m$ to $E_{m+1}$ adds $w(1-\theta)$ and $w\theta$ to the coefficients of $Q_m$ and $Q_{m+1}$. Within the last cell, whose width is $h_1=E_n-E_{n-1}$, interpolation gives

$$Q_i(E_n-T)-Q_i(E_n)=-T\,\frac{Q_{i,n}-Q_{i,n-1}}{h_1},$$

which preserves the cancellation needed by soft collisions.

For the electronic term, pass a parabola through the last three nodes. Let $h_2=E_{n-1}-E_{n-2}$, $d_1=(Q_n-Q_{n-1})/h_1$ and $d_2=(Q_{n-1}-Q_{n-2})/h_2$. The parabola is

$$Q_n+(E-E_n)d_1+(E-E_n)(E-E_{n-1})\frac{d_1-d_2}{h_1+h_2},$$

and its slope at $E_n$ is

$$Q_n'=d_1+h_1\frac{d_1-d_2}{h_1+h_2}.$$

The first step above $E_0$ uses $d_1$ alone.

## Marching upward

Equation (1) at $E_n$ contains no energy above $E_n$. After discretization it reads

$$\sum_k A^{(n)}_{ik}Q_{k,n}=s_{i,n}-\sum_k\sum_{m<n}C^{(n)}_{ikm}Q_{k,m},$$

where $C$ collects the coefficients of known nodes and $A$ those of the current node. The right side is known, leaving a $2\times2$ system. The coefficients do not depend on which count is sought, so all counts are right-hand sides of the same solve.

For unlike atoms in SiC, $\Lambda=0.839$. Their recoils lie below $E_{n-1}$, so the off-diagonal elements of $A$ vanish and the species couple through nodes already solved. With equal masses the full $2\times2$ system is needed. Each node integrates over a number of pieces proportional to $n$, so the work grows as the square of the number of nodes.

## Two independent answers

An exact case follows from equal masses, hard spheres with $d\sigma=\sigma_0\,dT/E$, no electronic or binding loss, and a common threshold and capture energy $E_d$. Let $G=\sum_jI_{ij}$. Equation (1), with $y=E-T$ in the projectile terms, becomes

$$EG(E)=\int_{E_d}^{E}G(T)dT+\int_0^EG(y)dy-\int_0^{\min(E_d,E-E_d)}G(y)dy.$$

For $E_d<E<2E_d$, inserting $G=1$ gives $(E-E_d)+E-(E-E_d)=E$, as required. Above $2E_d$ the last two integrals combine, and $EG=2\int_{E_d}^EG\,dT$. Differentiation gives $EG'=G$, so $G$ is proportional to $E$. Continuity at $2E_d$, where $G=1$, fixes

$$G=\frac{E}{2E_d}.$$

This is the Kinchin–Pease result. With $E_d=20$ eV and energies up to 2 keV, the solver reproduces it within $2.1\times10^{-14}$ atoms. The kink at 40 eV is a node and the solution is linear on either side, so this tests the bookkeeping and integration, not the interpolation error.

The SiC equations were also tested against 4000 simulated cascades per case. These sample individual collisions, treat transfers below 0.2 eV as continuous friction, and do not use (1). For 1 keV Si they give $5.01\pm0.03$ Si and $7.14\pm0.03$ C atoms off lattice sites; the grid gives 5.00 and 7.14. For 1 keV C they give $3.93\pm0.03$ and $7.58\pm0.03$, against 3.90 and 7.60. A 500 eV Si case with 6 eV binding loss and thresholds spread linearly over ±30% gives $2.79\pm0.02$ and $3.41\pm0.02$, against 2.80 and 3.43. The uncertainties are standard errors.

At 10 keV, going from 24 to 48 nodes per doubling changes the displacement, empty-site, off-lattice and electronic-loss counts by at most 0.03%. That is the mesh error's scale, not the accuracy of the physics.

## Reading the SiC result

The thresholds are rough typical values, 35 eV for Si and 20 eV for C. Binding loss is zero, and the capture energy equals the threshold of the site being filled. For a 10 keV Si primary, the off-lattice total is

$$40.1+64.3=104.4,$$

while the displacements number $49.87+74.57=124.44$. By (2), summed over species, captures account for $1+124.4-104.4=21.0$ atoms. Of these, 4.6 are Si on C sites and 2.6 are C on Si sites; the remaining 13.8 are replacements by like atoms. Counting displacements would overstate the off-lattice total by 19%.

Unlike captures have a kinematic limit. The projectile keeps at least $(1-\Lambda)E$, so capture requires $E<E^{\rm cap}/(1-\Lambda)$: 124 eV for Si entering a C site and 218 eV for C entering a Si site. The antisites of a 10 keV cascade are thus made by atoms that have already slowed, or by low-energy recoils. At 100 eV a Si primary leaves 0.98 Si atoms off lattice sites. By (3) this is the 1.10 empty Si sites, own site included, plus 0.004 C on Si sites, minus 0.125 Si on C sites. It falls below one because a Si atom captured on a C site leaves the count without freeing another Si atom.

A 10 keV C primary leaves 88.3 atoms off lattice sites, fewer than Si. Its cascade loses 3.5 keV to electrons, against 2.4 keV. With electronic stopping removed and all else fixed, the totals become 133.6 for C and 134.5 for Si. In this model, then, electronic loss accounts for nearly all the difference between the two primaries.

The difference between the two thresholds controls something else. Replacing both by their harmonic mean, 25.5 eV, and setting the capture energies to match, changes either total by 1.6%. But for the Si primary the ratio of empty C to empty Si sites, own site included, falls from 1.48 to 0.85. One average threshold is adequate for the total here and wrong for the sublattices, even as to which has more vacancies.

The quick estimate $E/(2E_d)$ with 25.5 eV gives 196 atoms, nearly twice the solved value. Removing electronic stopping from the full model recovers only 134.5. Nearly all of the remaining gap comes from the screened collision law. With electronic stopping still removed, giving both species the 25.5 eV threshold and equal masses leaves the total near 136, whereas hard spheres would then give 196.

Other changes move the 10 keV totals less than removing electronic stopping does. Relative to the base totals for Si and C primaries:

- 20% more electronic stopping gives −4.4% and −6.4%;
- losing 6 eV per displacement gives −3.7% for both;
- spreading the thresholds by ±30% gives +2.1% for both;
- forbidding unlike capture gives +6.9% for both.

The last change adds 7.2 atoms for Si, matching its $4.6+2.6$ antisites: atoms no longer captured remain off lattice sites.

## Carrying the count to an implant

For an implanted Si ion, exclude the fictitious original site. The empty sites number $(42.16-1)+62.25=103.41$ per ion, or $1.03\times10^{16}\ \mathrm{cm^{-2}}$ at the chosen fluence. The mean stopping gives a path of 12.9 nm down to 20 eV. With $9.64\times10^{22}$ atoms per $\mathrm{cm^3}$,

$$\frac{103.4\times10^{14}}{9.64\times10^{22}\times12.9\times10^{-7}}=0.083$$

empty sites per atom. This spreads the damage evenly over the path length and is a scale, not a depth profile. It also shows where linear addition of cascades begins to fail: by the end of the implant about 8% of the sites would already be empty, so later cascades no longer meet the undamaged target assumed here.

The example implants silicon itself at 10 keV. A dopant such as aluminium needs its own equation as a third projectile, and a higher energy needs a longer grid. Real crystals also have channels and direction-dependent thresholds. For the latter, the ±30% spread suggests a few per cent, but thresholds in SiC can vary more than that with direction, and a ±60% spread raises the 10 keV Si total by about 10%. Channelling and escape through the surface were not sized.

The binary-collision picture is under strain as well. Evaluated at fixed energy, the mean path of a Si atom between displacements is 0.73 nm at 10 keV but 0.33 nm at 100 eV, against a mean atomic spacing of 0.22 nm. A 100 eV atom does not keep its energy that long: on average it is captured or falls below 20 eV within about the same distance. Any displacement it makes thus typically lies within one or two spacings of its start, so treating its collisions as separate two-body events is doubtful. These lengths belong to the Thomas–Fermi fit, which is least secure at these energies. With the Molière or Lenz–Jensen fit for $f$ and the same $a$, the 100 eV spacing between displacements becomes about 0.6 or 0.85 nm, still only a few atomic spacings. At 10 keV the Si off-lattice total then moves by about +4% or −2%, the ratio of empty C to empty Si sites rises from 1.48 to about 1.63, and the mean path of the ion lengthens by about 15% or 30%.

The counts also assume that defects stay where they form. For a rough carbon-interstitial barrier of 0.7 eV and an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, the hop rate at 300 K is

$$10^{13}\exp(-0.7\ \mathrm{eV}/k_BT)\simeq17\ \mathrm{s^{-1}}.$$

An error of 0.1 eV in the barrier changes this by a factor of about 50, so the figure shows that motion during an implant is possible, not how much recombination occurs. The equations supply the primary damage by species and sublattice. The fluence and temperature decision also needs a defect-reaction model that starts from those counts. The numerical output below gives the counts at the other energies.

## Values computed for the example and the checks

```
thresholds Si, C: 35, 20 eV (rough)
max transfer fraction Si-C: 0.8393
unlike capture possible below: C site 124 eV, Si site 218 eV
Si at 10 keV: electronic stopping 1.426, nuclear 8.406 eV nm2 per atom
C at 10 keV: electronic stopping 1.224, nuclear 2.173 eV nm2 per atom
grid: 432 nodes, 20 to 10093 eV
hard-sphere test, largest error: 2.1e-14 atoms
mesh change 24 to 48 nodes/octave at 10 keV: 0.03 %
Counts per primary; empty sites include the primary's own site
Si 100 eV: off-lattice Si 0.98, C 0.51; empty Si 1.10, C 0.39
  displaced Si 0.30, C 0.55; antisites Si on C 0.125, C on Si 0.004; el. loss 4.9 eV
C 100 eV: off-lattice Si 0.19, C 1.28; empty Si 0.09, C 1.38
  displaced Si 0.22, C 0.62; antisites Si on C 0.019, C on Si 0.117; el. loss 7.4 eV
Si 1000 eV: off-lattice Si 5.00, C 7.14; empty Si 5.32, C 6.82
  displaced Si 5.41, C 8.22; antisites Si on C 0.583, C on Si 0.264; el. loss 123.6 eV
C 1000 eV: off-lattice Si 3.90, C 7.60; empty Si 3.99, C 7.51
  displaced Si 4.88, C 7.95; antisites Si on C 0.446, C on Si 0.357; el. loss 168.0 eV
Si 10000 eV: off-lattice Si 40.11, C 64.30; empty Si 42.16, C 62.25
  displaced Si 49.87, C 74.57; antisites Si on C 4.637, C on Si 2.583; el. loss 2409.9 eV
C 10000 eV: off-lattice Si 33.22, C 55.10; empty Si 34.80, C 53.52
  displaced Si 41.97, C 62.99; antisites Si on C 3.829, C on Si 2.250; el. loss 3532.8 eV
MC base Si 1000 eV off-lattice Si,C: 5.01+-0.03, 7.14+-0.03; grid 5.00, 7.14
MC base C 1000 eV off-lattice Si,C: 3.93+-0.03, 7.58+-0.03; grid 3.90, 7.60
MC bound+spread Si 500 eV off-lattice Si,C: 2.79+-0.02, 3.41+-0.02; grid 2.80, 3.43
Total off-lattice at 10 keV (Si, C primary); C/Si empty-site ratio
base, coarse grid: 104.4, 88.3; ratio 1.476, 1.538
no electronic loss: 134.5 (+28.8%), 133.6 (+51.2%); ratio 1.506, 1.547
electronic loss +20%: 99.9 (-4.4%), 82.6 (-6.4%); ratio 1.471, 1.536
6 eV lost on leaving: 100.6 (-3.7%), 85.1 (-3.7%); ratio 1.446, 1.508
thresholds spread +-30%: 106.6 (+2.1%), 90.2 (+2.1%); ratio 1.478, 1.538
no unlike capture: 111.6 (+6.9%), 94.4 (+6.9%); ratio 1.495, 1.548
common threshold 25.5 eV: 106.1 (+1.6%), 89.8 (+1.6%); ratio 0.854, 0.884
density 3.21 g/cm3 (rough), atoms 9.642e+22 cm^-3
10 keV Si slowing-down path: 12.9 nm
fluence 1e+14 cm^-2: 0.0830 empty sites per atom on path
Si 100 eV, path between displacements: 0.328 nm
Si 1000 eV, path between displacements: 0.360 nm
Si 10000 eV, path between displacements: 0.727 nm
mean atomic spacing: 0.218 nm
C interstitial, rough 0.7 eV barrier, 1e+13 s^-1, 300 K: 17 hops/s
```
